# Depolarisation shift of an intersubband transition and its dependence on population difference: a numerical check

```python
"""Depolarisation shift of an intersubband transition in a quantum well.

Result under test (random-phase approximation, two parallel subbands, q -> 0):
    Er^2 = E21^2 + 2 E21 C S (N1 - N2),   C = e^2/(eps0 eps),
    S = integral of F(z)^2,  F(z) = integral of phi1 phi2 from -infinity to z.
Er: resonance energy; E21: subband separation; N1, N2: sheet densities with
both spins; phi1, phi2: envelopes; eps: background dielectric constant.
Internal units: eV, nm, nm^-2; time is measured in hbar/eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# Rough typical parameters of a GaAs/AlGaAs well
MASS, BARRIER_MASS = 0.067, 0.09
WIDTH, BARRIER = 9.0, 0.25
EPS_HIGH, EPS_STATIC = 10.9, 12.9
E_TO, E_LO = 0.033, 0.036
GAP = 1.5
DENSITY = 0.01          # nm^-2, equal to 1e12 cm^-2
GAMMA = 0.005           # dephasing energy, eV
CM2 = 1e14              # nm^-2 to cm^-2

KIN0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # hbar^2/2m0, eV nm^2
KIN = KIN0 / MASS
E2_EPS0 = sc.e / sc.epsilon_0 * 1e9                # e^2/eps0, eV nm
HBAR_C = sc.hbar * sc.c / sc.e * 1e9               # eV nm
C = E2_EPS0 / EPS_HIGH

n_grid, dz = 800, 0.05
z = (np.arange(n_grid) - (n_grid - 1) / 2) * dz


def well(width):
    return np.where(np.abs(z) < width / 2, 0.0, BARRIER)


def states(potential, count, mass=None, k_par=0.0):
    """Lowest levels and envelopes; mass may depend on position."""
    inv = 1 / (np.full(n_grid, MASS) if mass is None else mass)
    edge = np.concatenate(([inv[0]], (inv[1:] + inv[:-1]) / 2, [inv[-1]]))
    diag = KIN0 * (edge[1:] + edge[:-1]) / dz**2 + potential
    diag = diag + KIN0 * k_par**2 * inv
    energy, vec = eigh_tridiagonal(diag, -KIN0 * edge[1:-1] / dz**2,
                                   select='i', select_range=(0, count - 1))
    return energy, vec.T / np.sqrt(dz)


def poisson(charge):
    """Solution of v'' = -charge with zero field on the left."""
    enclosed = np.cumsum(charge) * dz
    return -np.concatenate(([0.0], np.cumsum(enclosed[:-1]) * dz))


def overlap_length(phi):
    return np.sum((np.cumsum(phi[0] * phi[1]) * dz)**2) * dz


def commutator(dm, dm0, energy, phi, coupling):
    """[H, N] with the Hartree potential of the density change."""
    change = np.sum(phi * ((dm - dm0) @ phi), axis=0)
    v = coupling * poisson(change)
    h = np.diag(energy) + (phi * v) @ phi.T * dz
    return h @ dm - dm @ h


def linear_matrix(populations, energy, phi, coupling):
    """Numerical derivative of the nonlinear equation of motion."""
    m = len(energy)
    dm0 = np.diag(populations)
    pairs = [(i, j) for i in range(m) for j in range(m)
             if i != j and populations[i] + populations[j] > 0]
    rows, cols = np.array(pairs).T
    out, h = np.zeros((len(pairs), len(pairs))), 1e-3
    for c, (i, j) in enumerate(pairs):
        step = np.zeros((m, m))
        step[i, j] = h
        up = commutator(dm0 + step, dm0, energy, phi, coupling)
        down = commutator(dm0 - step, dm0, energy, phi, coupling)
        out[:, c] = ((up - down) / (2 * h))[rows, cols]
    return out


def lowest_mode(populations, energy, phi, coupling):
    w = np.linalg.eigvals(linear_matrix(populations, energy, phi, coupling))
    assert np.max(np.abs(np.imag(w))) < 1e-8
    w = np.real(w)
    return np.min(w[w > 1e-6])


def resonance(e21, s, difference, coupling=C):
    return np.sqrt(e21**2 + 2 * e21 * coupling * s * difference)


# Subbands, checked against the matching conditions of the finite well
V0 = well(WIDTH)
energy, phi = states(V0, 45)
E1, E2 = energy[:2]
E21 = E2 - E1
two_e, two_phi = energy[:2], phi[:2]
t0 = WIDTH / 2 * np.sqrt(BARRIER / KIN)
t_even = brentq(lambda t: t * np.sin(t) - np.sqrt(t0**2 - t**2) * np.cos(t),
                1e-6, np.pi / 2)
t_odd = brentq(lambda t: t * np.cos(t) + np.sqrt(t0**2 - t**2) * np.sin(t),
               np.pi / 2, t0 * (1 - 1e-9))
for numeric, t in ((E1, t_even), (E2, t_odd)):
    assert abs(numeric - KIN * (2 * t / WIDTH)**2) < 1e-4
bound = int(np.sum(energy < BARRIER))
assert bound == 2

# Coulomb length from the double integral and from the q -> 0 limit
S = overlap_length(phi)
rho = phi[0] * phi[1]
distance = np.abs(z[:, None] - z[None, :])
assert np.isclose(-0.5 * rho @ distance @ rho * dz**2, S, rtol=1e-7)


def coulomb_length(q):
    return rho @ np.exp(-q * distance) @ rho * dz**2 / (2 * q)


assert np.isclose(coulomb_length(1e-4), S, rtol=1e-3)
assert coulomb_length(0.3) < 0.95 * S

# Infinite walls, unit width
x = (np.arange(600) + 0.5) / 600
r_inf = 2 * np.sin(np.pi * x) * np.sin(2 * np.pi * x)
s_inf = -0.5 * r_inf @ np.abs(x[:, None] - x[None, :]) @ r_inf / 600**2
leff_inf = (r_inf @ x / 600)**2 / s_inf
assert np.isclose(s_inf, 5 / (9 * np.pi**2), rtol=1e-4)
assert np.isclose(leff_inf, 256 / (45 * np.pi**2), rtol=1e-4)

# Population scan: numerical linearisation against the formula
scan = []
for share in (1.0, 0.75, 0.5, 0.25):
    pops = np.array([share, 1 - share]) * DENSITY
    mode = lowest_mode(pops, two_e, two_phi, C)
    diff = pops[0] - pops[1]
    assert np.isclose(mode, resonance(E21, S, diff), rtol=1e-7)
    scan.append((diff, mode, mode**2 - E21**2))
slopes = [inc / d for d, _, inc in scan if abs(d) > 1e-9]
assert np.ptp(slopes) < 1e-5 * abs(slopes[0])
ER = scan[0][1]
pops = np.array([DENSITY, 0.0])
assert np.isclose(lowest_mode(pops, two_e, two_phi, 0.0), E21, rtol=1e-9)

# Real-time motion after a weak kick
dm0 = np.diag(pops).astype(complex)
angle = 0.01
kick = np.array([[np.cos(angle), -1j * np.sin(angle)],
                 [-1j * np.sin(angle), np.cos(angle)]])
dm = kick @ dm0 @ kick.conj().T


def rate(d):
    return -1j * commutator(d, dm0, two_e, two_phi, C)


signal, dt = [], 1.0
for _ in range(1200):
    signal.append(dm[0, 1].real)
    k1 = rate(dm)
    k2 = rate(dm + dt / 2 * k1)
    k3 = rate(dm + dt / 2 * k2)
    k4 = rate(dm + dt * k3)
    dm = dm + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
signal = np.array(signal)
hit = np.where(signal[1:-1] * signal[2:] < 0)[0] + 1
times = dt * (hit + signal[hit] / (signal[hit] - signal[hit + 1]))
er_time = np.pi * (len(times) - 1) / (times[-1] - times[0])
assert np.isclose(er_time, ER, rtol=1e-4)

# Driven absorption with dephasing
z12 = abs(np.sum(rho * z) * dz)
lin = linear_matrix(pops, two_e, two_phi, C)
dip = np.array([[0, z12], [z12, 0]])
force = dip @ np.diag(pops) - np.diag(pops) @ dip
source = np.array([force[0, 1], force[1, 0]])


def absorbed(w):
    resp = np.linalg.solve((w + 1j * GAMMA) * np.eye(2) - lin, source)
    return -w * np.imag(z12 * np.sum(resp))


peak = minimize_scalar(lambda w: -absorbed(w), method='bounded',
                       bounds=(ER - 0.02, ER + 0.02),
                       options={'xatol': 1e-9}).x
assert absorbed(peak) > 0
assert abs(peak - np.sqrt(ER**2 + GAMMA**2)) < 1e-6

# Plasma form, with the oscillator strength from the momentum element
f_osc = 4 * KIN * (np.sum(phi[0] * np.gradient(phi[1], dz)) * dz)**2 / E21
assert np.isclose(f_osc, E21 * z12**2 / KIN, rtol=1e-4)
L_eff = z12**2 / S
plasma = np.sqrt(2 * KIN * C * DENSITY / L_eff)
assert np.isclose(f_osc * plasma**2, ER**2 - E21**2, rtol=1e-4)

# Neglected: higher subbands and continuum
many = [lowest_mode(np.eye(m)[0] * DENSITY, energy[:m], phi[:m], C)
        for m in (30, 45)]
assert abs(many[0] - many[1]) < 5e-5

# Neglected: static band bending, donors uniform in the well
donors = np.where(np.abs(z) < WIDTH / 2, DENSITY / WIDTH, 0.0)
bend = np.zeros(n_grid)
for _ in range(60):
    e_sc, phi_sc = states(V0 + bend, 2)
    new = E2_EPS0 / EPS_STATIC * poisson(DENSITY * phi_sc[0]**2 - donors)
    error = np.max(np.abs(new - bend))
    bend = 0.5 * (bend + new)
assert error < 1e-8
e21_sc, s_sc = e_sc[1] - e_sc[0], overlap_length(phi_sc)
slope_ratio = e21_sc * s_sc / (E21 * S)

# Neglected: exchange, local-density estimate
x_pref = E2_EPS0 / (4 * np.pi * EPS_STATIC) * (3 / np.pi)**(1 / 3)


def v_x(n):
    return -x_pref * n**(1 / 3)


def f_x(n):
    return -x_pref / 3 * n**(-2 / 3)


assert np.isclose((v_x(1.001e-3) - v_x(0.999e-3)) / 2e-6, f_x(1e-3), rtol=1e-4)
n3d = DENSITY * phi[0]**2
x_static = np.sum((phi[1]**2 - phi[0]**2) * v_x(n3d)) * dz
x_kernel = np.sum(rho**2 * f_x(n3d)) * dz
e21_x = E21 + x_static
er_x = np.sqrt(e21_x**2 + 2 * e21_x * DENSITY * (C * S + x_kernel))

# Neglected: nonparabolicity and barrier mass
k_fermi = np.sqrt(2 * np.pi * DENSITY)
e_fermi = KIN * k_fermi**2
assert e_fermi < E21


def nonparabolic_level(index, k_par):
    e = energy[index]
    for _ in range(40):
        old = e
        e = states(V0, 2, MASS * (1 + (e - V0) / GAP), k_par)[0][index]
    assert abs(e - old) < 1e-8
    return e


e21_np = nonparabolic_level(1, 0.0) - nonparabolic_level(0, 0.0)
e21_np_kf = nonparabolic_level(1, k_fermi) - nonparabolic_level(0, k_fermi)
e_bm = states(V0, 2, np.where(V0 > 0, BARRIER_MASS, MASS))[0]
e_wide = states(well(WIDTH + 0.3), 2)[0]

# Neglected: lattice dispersion of the background
er_ph = ER
for _ in range(50):
    eps_w = EPS_HIGH * (er_ph**2 - E_LO**2) / (er_ph**2 - E_TO**2)
    er_ph = resonance(E21, S, DENSITY, E2_EPS0 / eps_w)


# Neglected: thermal population
def thermal(temperature):
    kt = sc.k * temperature / sc.e
    dos = 1 / (2 * np.pi * KIN)

    def fill(mu):
        return dos * kt * np.logaddexp(0, (mu - np.array([0, E21])) / kt)

    mu = brentq(lambda m: fill(m).sum() - DENSITY, -0.5, 0.5)
    direct = quad(lambda e: dos / (np.exp((e - mu) / kt) + 1), 0,
                  max(mu, 0) + 40 * kt)[0]
    assert np.isclose(direct, fill(mu)[0], rtol=1e-6)
    return fill(mu)


# Neglected: photon wavevector
q_ph = np.sqrt(EPS_HIGH) * ER / HBAR_C
q_change = coulomb_length(q_ph) / S - 1
doppler = 2 * KIN * k_fermi * q_ph


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("well width", WIDTH, "nm", 1)
show("barrier height", BARRIER * 1e3, "meV", 0)
show("effective mass / electron mass", MASS, "", 3)
show("high-frequency eps", EPS_HIGH, "", 1)
show("static eps", EPS_STATIC, "", 1)
print(f"sheet density: {DENSITY * CM2:.2e} cm^-2")
show("bound subbands", bound, "", 0)
show("E1", E1 * 1e3, "meV")
show("E2", E2 * 1e3, "meV")
show("E21", E21 * 1e3, "meV")
show("Fermi energy above E1", e_fermi * 1e3, "meV")
show("Coulomb length S", S, "nm", 4)
show("e^2/(eps0 eps)", C, "eV nm", 4)
show("C S N (small-shift estimate)", C * S * DENSITY * 1e3, "meV")
show("resonance Er", ER * 1e3, "meV")
show("shift Er - E21", (ER - E21) * 1e3, "meV")
show("Er from real-time motion", er_time * 1e3, "meV")
show("wavelength at E21", 2 * np.pi * HBAR_C / E21 / 1e3, "um")
show("wavelength at Er", 2 * np.pi * HBAR_C / ER / 1e3, "um")
print("scan: N1-N2 (cm^-2), Er (meV), Er^2-E21^2 (meV^2)")
for d, mode, inc in scan:
    print(f"  {d * CM2:+.2e}  {mode * 1e3:.2f}  {inc * 1e6 + 0.0:+.1f}")
show("dephasing energy", GAMMA * 1e3, "meV", 1)
show("absorption peak with dephasing", peak * 1e3, "meV")
show("dipole length z12", z12, "nm", 3)
show("oscillator strength (mass m)", f_osc, "", 3)
show("Leff", L_eff, "nm")
show("plasma energy", plasma * 1e3, "meV")
show("infinite walls S/L", s_inf, "", 5)
show("infinite walls Leff/L", leff_inf, "", 4)
show("Er change, higher subbands", (many[1] - ER) * 1e3, "meV")
show("E21 change, band bending", (e21_sc - E21) * 1e3, "meV")
show("E21*S ratio, bent/flat", slope_ratio, "", 4)
show("E21 change, static exchange", x_static * 1e3, "meV")
show("N times exchange kernel", DENSITY * x_kernel * 1e3, "meV")
show("Er change, all exchange", (er_x - ER) * 1e3, "meV")
show("E21 change, nonparabolic", (e21_np - E21) * 1e3, "meV")
show("E21(kF) - E21(0), nonparabolic", (e21_np_kf - e21_np) * 1e3, "meV")
show("E21 change, barrier mass 0.09", (e_bm[1] - e_bm[0] - E21) * 1e3, "meV")
show("E21 change, well 0.3 nm wider",
     (e_wide[1] - e_wide[0] - E21) * 1e3, "meV")
show("eps at Er with phonons", eps_w, "")
show("Er change, phonons", (er_ph - ER) * 1e3, "meV")
for temperature in (77, 300):
    n1, n2 = thermal(temperature)
    show(f"(N1-N2)/N at {temperature} K", (n1 - n2) / DENSITY, "", 4)
    show(f"shift at {temperature} K",
         (resonance(E21, S, n1 - n2) - E21) * 1e3, "meV")
show("S change at photon wavevector", q_change * 100, "%")
show("Doppler half-spread", doppler * 1e3, "meV")
print("all good")
```

It prints:

```
well width: 9.0 nm
barrier height: 250 meV
effective mass / electron mass: 0.067
high-frequency eps: 10.9
static eps: 12.9
sheet density: 1.00e+12 cm^-2
bound subbands: 2
E1: 38.33 meV
E2: 145.28 meV
E21: 106.95 meV
Fermi energy above E1: 35.73 meV
Coulomb length S: 0.6823 nm
e^2/(eps0 eps): 1.6601 eV nm
C S N (small-shift estimate): 11.33 meV
resonance Er: 117.73 meV
shift Er - E21: 10.78 meV
Er from real-time motion: 117.73 meV
wavelength at E21: 11.59 um
wavelength at Er: 10.53 um
scan: N1-N2 (cm^-2), Er (meV), Er^2-E21^2 (meV^2)
  +1.00e+12  117.73  +2423.0
  +5.00e+11  112.47  +1211.5
  +0.00e+00  106.95  +0.0
  -5.00e+11  101.13  -1211.5
dephasing energy: 5.0 meV
absorption peak with dephasing: 117.84 meV
dipole length z12: 2.292 nm
oscillator strength (mass m): 0.988
Leff: 7.70 nm
plasma energy: 49.53 meV
infinite walls S/L: 0.05629
infinite walls Leff/L: 0.5764
Er change, higher subbands: -0.02 meV
E21 change, band bending: -1.03 meV
E21*S ratio, bent/flat: 0.9966
E21 change, static exchange: 2.25 meV
N times exchange kernel: -3.06 meV
Er change, all exchange: -0.55 meV
E21 change, nonparabolic: -5.87 meV
E21(kF) - E21(0), nonparabolic: -2.44 meV
E21 change, barrier mass 0.09: -3.48 meV
E21 change, well 0.3 nm wider: -4.40 meV
eps at Er with phonons: 10.72
Er change, phonons: 0.17 meV
(N1-N2)/N at 77 K: 1.0000
shift at 77 K: 10.78 meV
(N1-N2)/N at 300 K: 0.9364
shift at 300 K: 10.13 meV
S change at photon wavevector: -0.75 %
Doppler half-spread: 0.56 meV
all good
```
